# Wick's theorem and the averaged Green's function in auxiliary-field Monte Carlo: a program that tests the result

```python
"""
Result under test: Wick's theorem holds for each auxiliary-field configuration s,
but not for the field-averaged Green's function. The missing two-body cumulant is
  lambda_ijkl = Cov(G_ij, G_kl) - Cov(G_il, G_kj),
where G_ij(s) = <c+_i c_j>_s and Cov(A,B) = mean(AB) - mean(A) mean(B).
System: Hubbard dimer, hopping t, repulsion U, imaginary-time step dtau.
Mixed averages are <T|O|Psi>/<T|Psi>, with trial determinant T and propagated Psi.
Spin-orbital order: site 1 up, site 2 up, site 1 down, site 2 down.
Energies are in units of t; imaginary times are in units of 1/t.
Reference values use the 16-dimensional Fock space without auxiliary fields.
"""
import numpy as np
from scipy.linalg import expm

# ---------- Fock-space operators ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for m in range(4):
        factor = parity if m < mode else lower if m == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


ann = [annihilator(m) for m in range(4)]
cre = [a.T for a in ann]
num = [cre[m] @ ann[m] for m in range(4)]
vacuum = np.eye(16)[0]
double_ops = [num[0] @ num[2], num[1] @ num[3]]


def one_body(matrix):
    return sum(matrix[i, j] * cre[i] @ ann[j]
               for i in range(4) for j in range(4))


def both_spins(k):
    return np.kron(np.eye(2), k)


def hamiltonian_parts(k, U):
    return one_body(both_spins(k)), U * sum(double_ops)


def determinant_state(up, down):
    create_up = up[0] * cre[0] + up[1] * cre[1]
    create_down = down[0] * cre[2] + down[1] * cre[3]
    return create_up @ create_down @ vacuum


def trotter_step(k, U, dtau):
    K, V = hamiltonian_parts(k, U)
    half = expm(-0.5 * dtau * K)
    return half @ expm(-dtau * V) @ half


def mixed(trial, operator, state):
    return (trial @ operator @ state) / (trial @ state)


# ---------- sums over auxiliary fields ----------
def all_fields(slices):
    codes = np.arange(2 ** (2 * slices))[:, None]
    bits = (codes >> np.arange(2 * slices)) & 1
    return (1 - 2 * bits).reshape(-1, slices, 2)


def field_ensemble(k, U, dtau, slices, up, down, kind="spin"):
    """Normalised weights and mixed Green's functions for every field."""
    fields = all_fields(slices)
    half = expm(-0.5 * dtau * k)
    if kind == "spin":
        coupling = np.arccosh(np.exp(0.5 * dtau * U))
        exponents = (coupling, -coupling)
        prefactor = np.ones(len(fields))
    else:
        coupling = np.arccos(np.exp(-0.5 * dtau * U))
        exponents = (1j * coupling, 1j * coupling)
        prefactor = np.exp(-1j * coupling * fields.sum(axis=(1, 2)))
    weight = prefactor
    greens = []
    for orbital, exponent in zip((up, down), exponents):
        phi = np.tile(orbital, (len(fields), 1))
        for step in range(slices):
            phi = (phi @ half.T) * np.exp(exponent * fields[:, step])
            phi = phi @ half.T
        overlap = phi @ orbital
        weight = weight * overlap
        greens.append(orbital[None, :, None] * phi[:, None, :]
                      / overlap[:, None, None])
    return fields, weight / weight.sum(), greens[0], greens[1]


def wick_energy(k, U, g_up, g_down):
    """Energy obtained by Wick factorisation of the supplied G."""
    kinetic = np.einsum("ij,...ij->...", k, g_up + g_down)
    n_up = np.diagonal(g_up, axis1=-2, axis2=-1)
    n_down = np.diagonal(g_down, axis1=-2, axis2=-1)
    return kinetic + U * np.sum(n_up * n_down, axis=-1)


def average(p, values):
    return np.tensordot(p, values, axes=(0, 0))


def density_covariance(p, g_up, g_down):
    a = np.diagonal(g_up, axis1=1, axis2=2)
    b = np.diagonal(g_down, axis1=1, axis2=2)
    return average(p, (a - average(p, a)) * (b - average(p, b)))


def show(label, value, unit="", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---------- symmetric dimer: input and trial ----------
t, U, dtau, slices = 1.0, 3.0, 0.2, 8
k = np.array([[0.0, -t], [-t, 0.0]])
bond = np.array([1.0, 1.0]) / np.sqrt(2)
anti = np.array([1.0, -1.0]) / np.sqrt(2)
trial = determinant_state(bond, bond)
doubly_excited = determinant_state(anti, anti)
K, V = hamiltonian_parts(k, U)
H = K + V
E_trial = trial @ H @ trial
show("Hopping t", t, "t", 1)
show("Repulsion U", U, "t", 1)
show("Time step", dtau, "1/t", 2)
print("Slices in main example:", slices)
show("Trial energy", E_trial, "t")

# ---------- one slice, four fields ----------
f1, p1, gu1, gd1 = field_ensemble(k, U, dtau, 1, bond, bond)
e1 = wick_energy(k, U, gu1, gd1)
gamma = np.arccosh(np.exp(dtau * U / 2))
show("Spin-field coupling gamma", gamma)
print("One slice: s1 s2, probability, n1up, n1down, E_L/t")
for f, p_s, a, b, e in zip(f1[:, 0], p1, gu1, gd1, e1):
    print(f"{f[0]:+d} {f[1]:+d} {p_s:.6f} {a[0,0]:.6f} {b[0,0]:.6f} {e:.6f}")
plus_minus = np.where((f1[:, 0, 0] == 1) & (f1[:, 0, 1] == -1))[0][0]
assert np.isclose(gu1[plus_minus, 0, 0],
                  0.5 * (1 + np.exp(-t * dtau) * np.tanh(gamma)))
assert np.isclose(p1[plus_minus],
                  np.exp(dtau * U) / (2 + 2 * np.exp(dtau * U)))
psi1 = trotter_step(k, U, dtau) @ trial
E_one = mixed(trial, H, psi1)
assert np.isclose(average(p1, e1), E_one, atol=1e-12)
show("One-slice average local energy", average(p1, e1), "t")
show("One-slice density covariance", density_covariance(p1, gu1, gd1)[0])

# ---------- full enumeration against Fock propagation ----------
fields, p, gu, gd = field_ensemble(k, U, dtau, slices, bond, bond)
local = wick_energy(k, U, gu, gd)
mean_up, mean_down = average(p, gu), average(p, gd)
E_mc = average(p, local)
E_fact = wick_energy(k, U, mean_up, mean_down)
cov = density_covariance(p, gu, gd)
psi = np.linalg.matrix_power(trotter_step(k, U, dtau), slices) @ trial
E_fock = mixed(trial, H, psi)
d_fock = mixed(trial, double_ops[0], psi)
assert np.all(p > 0)
for i in range(2):
    for j in range(2):
        assert np.isclose(mean_up[i, j], mixed(trial, cre[i] @ ann[j], psi))
        assert np.isclose(mean_down[i, j],
                          mixed(trial, cre[i + 2] @ ann[j + 2], psi))
assert np.isclose(average(p, gu[:, 0, 0] * gd[:, 0, 0]), d_fock, atol=1e-11)
assert np.isclose(E_mc, E_fock, atol=1e-11)
assert np.isclose(E_fact, E_trial, atol=1e-11)
assert np.isclose(E_fock - E_fact, U * cov.sum(), atol=1e-11)
assert np.allclose(gd[:, 0, 0], 1 - gu[:, 0, 0], atol=1e-11)
kinetic_local = np.einsum("ij,mij->m", k, gu + gd)
assert np.allclose(kinetic_local, -2 * t, atol=1e-11)
variance = average(p, (gu[:, 0, 0] - mean_up[0, 0]) ** 2)
assert np.isclose(d_fock - mean_up[0, 0] * mean_down[0, 0], -variance)
amplitude = (doubly_excited @ psi) / (trial @ psi)
assert np.isclose(cov[0], amplitude / 4, atol=1e-11)
print("Number of enumerated fields:", len(fields))
show("Mean density per site and spin", mean_up[0, 0])
show("Mixed double occupancy per site", d_fock)
show("Factorised double occupancy", mean_up[0, 0] * mean_down[0, 0])
show("Density covariance per site", cov[0])
show("Double-excitation amplitude c", amplitude)
show("Average local energy", E_mc, "t")
show("Fock-space mixed energy", E_fock, "t")
show("Energy from averaged G", E_fact, "t")
show("Cumulant energy", U * cov.sum(), "t")

# ---------- another field decomposition, same cumulant ----------
_, pc, guc, gdc = field_ensemble(k, U, dtau, slices, bond, bond, "charge")
cov_charge = density_covariance(pc, guc, gdc)
assert np.allclose(cov_charge, cov, atol=1e-9)
assert np.isclose(average(pc, wick_energy(k, U, guc, gdc)), E_fock, atol=1e-9)
assert np.max(np.abs(guc[:, 0, 0].imag)) > 0.1
show("Charge-field covariance per site", cov_charge[0].real)

# ---------- batch averaging before using Wick ----------
rng = np.random.default_rng(4127)
draws = rng.choice(len(p), size=400000, p=p)
print("Independent field draws:", len(draws))
print("Batch size, sampled E/t, standard error/t, predicted E/t")
for batch in (1, 2, 10, 100):
    bu = gu[draws].reshape(-1, batch, 2, 2).mean(axis=1)
    bd = gd[draws].reshape(-1, batch, 2, 2).mean(axis=1)
    energies = wick_energy(k, U, bu, bd)
    estimate = energies.mean()
    error = energies.std(ddof=1) / np.sqrt(len(energies))
    predicted = E_fact + (E_fock - E_fact) / batch
    assert abs(estimate - predicted) < 5 * error
    print(f"{batch:d} {estimate:.5f} {error:.5f} {predicted:.5f}")

# ---------- exact dimer ground state and Trotter limit ----------
n_up_total = np.diag(num[0] + num[1])
n_down_total = np.diag(num[2] + num[3])
sector = np.where((n_up_total == 1) & (n_down_total == 1))[0]
eigenvalues, eigenvectors = np.linalg.eigh(H[np.ix_(sector, sector)])
ground = np.zeros(16)
ground[sector] = eigenvectors[:, 0]
E_ground = eigenvalues[0]
R = np.sqrt(U**2 + 16 * t**2)
c_ground = (doubly_excited @ ground) / (trial @ ground)
assert np.isclose(E_ground, U / 2 - R / 2)
assert np.isclose(c_ground, (4 * t - R) / U)
d_mixed_ground = mixed(trial, double_ops[0], ground)
d_pure = ground @ double_ops[0] @ ground
pure_up = np.array([[ground @ cre[i] @ ann[j] @ ground
                     for j in range(2)] for i in range(2)])
pure_down = np.array([[ground @ cre[i + 2] @ ann[j + 2] @ ground
                       for j in range(2)] for i in range(2)])
E_pure_fact = wick_energy(k, U, pure_up, pure_down)
assert np.isclose(E_pure_fact - E_ground, U**2 / (2 * R))
show("Exact dimer ground energy", E_ground, "t")
show("Ground-state amplitude c", c_ground)
show("Ground mixed double occupancy", d_mixed_ground)
show("Ground pure double occupancy", d_pure)
show("Pure bond density matrix element", pure_up[0, 1])
show("Pure factorised energy", E_pure_fact, "t")
total_time = 8.0
show("Projection time for step test", total_time, "1/t", 1)
step_errors = []
for step_size in (0.2, 0.1, 0.05):
    power = round(total_time / step_size)
    state = np.linalg.matrix_power(trotter_step(k, U, step_size), power) @ trial
    energy = mixed(trial, H, state)
    step_errors.append(energy - E_ground)
    show(f"Mixed energy at step {step_size:.2f}/t", energy, "t")
assert abs(step_errors[1] / step_errors[2] - 4) < 0.15

# ---------- unsymmetric dimer and trial ----------
k_uneven = np.array([[0.4, -1.0], [-1.0, -0.4]])
up = np.array([np.cos(0.6), np.sin(0.6)])
down = np.array([np.cos(0.5), np.sin(0.5)])
_, pa, gua, gda = field_ensemble(k_uneven, U, dtau, 5, up, down)
trial_a = determinant_state(up, down)
Ka, Va = hamiltonian_parts(k_uneven, U)
psi_a = np.linalg.matrix_power(trotter_step(k_uneven, U, dtau), 5) @ trial_a
E_a = mixed(trial_a, Ka + Va, psi_a)
E_a_trial = trial_a @ (Ka + Va) @ trial_a
E_a_fact = wick_energy(k_uneven, U, average(pa, gua), average(pa, gda))
assert np.isclose(E_a, average(pa, wick_energy(k_uneven, U, gua, gda)))
assert np.isclose(E_a - E_a_fact, U * density_covariance(pa, gua, gda).sum())
assert abs(E_a_fact - E_a_trial) > 0.01
show("Unsymmetric trial energy", E_a_trial, "t")
show("Unsymmetric factorised energy", E_a_fact, "t")
show("Unsymmetric mixed energy", E_a, "t")

# ---------- thermal test of all two-body elements ----------
k_thermal = np.array([[-1.0, -1.0], [-1.0, -0.4]])
thermal_step, thermal_slices = 0.25, 4
thermal_fields = all_fields(thermal_slices)
k4 = both_spins(k_thermal)
half4 = expm(-0.5 * thermal_step * k4)
g_field = np.arccosh(np.exp(thermal_step * U / 2))


def site_exponents(field):
    return np.r_[g_field * field, -g_field * field] - thermal_step * U / 2


thermal_weights, thermal_greens = [], []
for path in thermal_fields:
    B = np.eye(4)
    for field in path:
        B = half4 @ np.diag(np.exp(site_exponents(field))) @ half4 @ B
    thermal_weights.append(np.linalg.det(np.eye(4) + B))
    thermal_greens.append((B @ np.linalg.inv(np.eye(4) + B)).T)
pt = np.array(thermal_weights)
pt /= pt.sum()
gt = np.array(thermal_greens)


def fock_two_body(rho):
    rho = rho / np.trace(rho)
    result = np.empty((4, 4, 4, 4))
    for i, j, m, n in np.ndindex(result.shape):
        result[i, j, m, n] = np.trace(rho @ cre[i] @ cre[m] @ ann[n] @ ann[j])
    return result


def antisymmetrise(product):
    return product - product.transpose(0, 3, 2, 1)


half_fock = expm(-0.5 * thermal_step * one_body(k4))
rho_path = np.eye(16)
chosen = 77
for field in thermal_fields[chosen]:
    middle = expm(one_body(np.diag(site_exponents(field))))
    rho_path = half_fock @ middle @ half_fock @ rho_path
path_wick = antisymmetrise(np.einsum("ij,kl->ijkl", gt[chosen], gt[chosen]))
assert np.allclose(fock_two_body(rho_path), path_wick, atol=1e-11)

rho = np.linalg.matrix_power(trotter_step(k_thermal, U, thermal_step),
                             thermal_slices)
exact_two_body = fock_two_body(rho)
mean_g = average(pt, gt)
rho_normal = rho / np.trace(rho)
fock_g = np.array([[np.trace(rho_normal @ cre[i] @ ann[j])
                    for j in range(4)] for i in range(4)])
assert np.allclose(mean_g, fock_g, atol=1e-11)
factorised = antisymmetrise(np.einsum("ij,kl->ijkl", fock_g, fock_g))
centred = gt - mean_g
covariance = np.einsum("m,mij,mkl->ijkl", pt, centred, centred)
cumulant = antisymmetrise(covariance)
assert np.allclose(exact_two_body - factorised, cumulant, atol=1e-11)
assert abs(cumulant[0, 0, 1, 1]) > 1e-5
show("Thermal inverse temperature", thermal_step * thermal_slices, "1/t", 2)
show("Thermal same-spin pair average", exact_two_body[0, 0, 1, 1])
show("Thermal factorised pair average", factorised[0, 0, 1, 1])
show("Thermal direct covariance", covariance[0, 0, 1, 1])
show("Thermal exchange covariance", covariance[0, 1, 1, 0])
show("Thermal same-spin cumulant", cumulant[0, 0, 1, 1])

print("all tests passed")
```

Printed output:

```
Hopping t: 1.0 t
Repulsion U: 3.0 t
Time step: 0.20 1/t
Slices in main example: 8
Trial energy: -0.500000 t
Spin-field coupling gamma: 0.813844
One slice: s1 s2, probability, n1up, n1down, E_L/t
+1 +1 0.177172 0.500000 0.500000 -0.500000
-1 +1 0.322828 0.225027 0.774973 -0.953661
+1 -1 0.322828 0.774973 0.225027 -0.953661
-1 -1 0.177172 0.500000 0.500000 -0.500000
One-slice average local energy: -0.792909 t
One-slice density covariance: -0.048818
Number of enumerated fields: 65536
Mean density per site and spin: 0.500000
Mixed double occupancy per site: 0.170375
Factorised double occupancy: 0.250000
Density covariance per site: -0.079625
Double-excitation amplitude c: -0.318502
Average local energy: -0.977753 t
Fock-space mixed energy: -0.977753 t
Energy from averaged G: -0.500000 t
Cumulant energy: -0.477753 t
Charge-field covariance per site: -0.079625
Independent field draws: 400000
Batch size, sampled E/t, standard error/t, predicted E/t
1 -0.97771 0.00047 -0.97775
2 -0.73932 0.00058 -0.73888
10 -0.54798 0.00033 -0.54778
100 -0.50470 0.00011 -0.50478
Exact dimer ground energy: -1.000000 t
Ground-state amplitude c: -0.333333
Ground mixed double occupancy: 0.166667
Ground pure double occupancy: 0.100000
Pure bond density matrix element: 0.400000
Pure factorised energy: -0.100000 t
Projection time for step test: 8.0 1/t
Mixed energy at step 0.20/t: -0.977917 t
Mixed energy at step 0.10/t: -0.994370 t
Mixed energy at step 0.05/t: -0.998586 t
Unsymmetric trial energy: 0.381228 t
Unsymmetric factorised energy: -0.540699 t
Unsymmetric mixed energy: -0.988124 t
Thermal inverse temperature: 1.00 1/t
Thermal same-spin pair average: 0.132825
Thermal factorised pair average: 0.143979
Thermal direct covariance: -0.014689
Thermal exchange covariance: -0.003535
Thermal same-spin cumulant: -0.011154
all tests passed
```
